# Direct and Multigrid Costs of a Million-Node Three-Dimensional Poisson Solve: a program that tests the result

```python
"""
Result under test: for n^3 = N unknowns and a 7-point Poisson stencil,
nested-dissection Cholesky stores (51/4) N^(4/3) numbers and costs
kappa N^2 flops, kappa = 51/16 + 1077/112 - 137/20 + 63/62, to leading order.
A multigrid cycle costs a fixed number of flops per node.
Symbols: s = nodes in a separator, b = later neighbours of its box,
phi = potential (V), reaction = derivative of the mobile charge term.
Lengths are in nm. One flop is one multiply, add, subtract, divide or root.
The device is n-type GaN under HfO2 with a square gate, in a grounded box.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# ---------- nested dissection: geometric recursion ----------


def square_sum(m):
    return m * (m + 1) * (2 * m + 1) // 6


@lru_cache(None)
def dissect(sizes, ends):
    """Return factor entries, flops, update-block entries, peak entries."""
    if min(sizes) == 0:
        return 0, 0, 0, 0
    axis = sizes.index(max(sizes))
    volume = sizes[0] * sizes[1] * sizes[2]
    areas = [volume // a for a in sizes]
    s = areas[axis]
    b = sum(sum(e) * a for e, a in zip(ends, areas))
    half = sizes[axis] // 2
    children = []
    for length, end in ((half, (ends[axis][0], 1)),
                        (sizes[axis] - 1 - half, (1, ends[axis][1]))):
        child_sizes, child_ends = list(sizes), list(ends)
        child_sizes[axis], child_ends[axis] = length, end
        children.append(dissect(tuple(child_sizes), tuple(child_ends)))
    (e1, f1, u1, p1), (e2, f2, u2, p2) = children
    front = (s + b) * (s + b + 1) // 2
    entries = e1 + e2 + s * (s + 1) // 2 + s * b
    flops = f1 + f2 + square_sum(s + b) - square_sum(b)
    peak = max(p1, e1 + u1 + p2, e1 + u1 + e2 + u2 + front)
    return entries, flops, b * (b + 1) // 2, peak


def cube_cost(n):
    entries, flops, _, peak = dissect((n, n, n), ((0, 0),) * 3)
    return entries, flops, peak


# ---------- nested dissection: true symbolic elimination ----------


def separators(start, sizes):
    if min(sizes) == 0:
        return []
    axis = sizes.index(max(sizes))
    half = sizes[axis] // 2
    left, right, right_start = list(sizes), list(sizes), list(start)
    left[axis] = half
    right[axis] = sizes[axis] - 1 - half
    right_start[axis] += half + 1
    ranges = [range(a, a + m) for a, m in zip(start, sizes)]
    ranges[axis] = [start[axis] + half]
    return (separators(start, left) + separators(right_start, right)
            + [list(product(*ranges))])


def eliminate(n):
    """Eliminate the graph node by node; a bit mask holds each column."""
    groups = separators([0, 0, 0], [n, n, n])
    position = {}
    for group in groups:
        for node in group:
            position[node] = len(position)
    pending, j = {}, 0
    exact_entries = front_entries = front_flops = 0
    for group in groups:
        for x, y, z in group:
            mask = pending.pop(j, None)
            mask = 0 if mask is None else mask ^ (1 << j)
            for node in ((x - 1, y, z), (x + 1, y, z), (x, y - 1, z),
                         (x, y + 1, z), (x, y, z - 1), (x, y, z + 1)):
                p = position.get(node, -1)
                if p > j:
                    mask |= 1 << p
            below = mask.bit_count()
            exact_entries += below + 1
            if mask:
                parent = (mask & -mask).bit_length() - 1
                pending[parent] = pending.get(parent, 0) | mask
            j += 1
        heights = range(below + 1, below + len(group) + 1)
        front_entries += sum(heights)
        front_flops += sum(h * h for h in heights)
    return exact_entries, front_entries, front_flops


for n_small in (20, 31):
    exact_entries, front_entries, front_flops = eliminate(n_small)
    assert (front_entries, front_flops) == cube_cost(n_small)[:2]
    assert exact_entries <= front_entries
zero_share = 1 - exact_entries / front_entries

# Scalar Cholesky with an operation counter: column height h costs h^2.
size = 7
rng = np.random.default_rng(3)
seed = rng.normal(size=(size, size))
matrix = seed @ seed.T + size * np.eye(size)
work, operations = matrix.copy(), 0
for k in range(size):
    work[k, k] = np.sqrt(work[k, k])
    operations += 1
    for i in range(k + 1, size):
        work[i, k] /= work[k, k]
        operations += 1
    for j in range(k + 1, size):
        for i in range(j, size):
            work[i, j] -= work[i, k] * work[j, k]
            operations += 2
lower = np.tril(work)
assert np.allclose(lower @ lower.T, matrix)
assert operations == sum(h * h for h in range(1, size + 1))

entry_const, peak_const = 51 / 4, 57 / 4
kappa = 51 / 16 + 1077 / 112 - 137 / 20 + 63 / 62
n_huge = 2**16 - 1
huge = cube_cost(n_huge)
assert abs(huge[0] / n_huge**4 / entry_const - 1) < 0.005
assert abs(huge[1] / n_huge**6 / kappa - 1) < 0.005
assert abs(huge[2] / n_huge**4 / peak_const - 1) < 0.005

# ---------- device parameters (rough typical values) ----------
box, oxide, gate_width = 52.0, 4.0, 28.0
eps_oxide, eps_gan = 20.0, 9.0
gate_voltage, temperature = -1.0, 300.0
doping = 1e24  # per cubic metre
thermal = const.k * temperature / const.e
charge = const.e * doping / const.epsilon_0 * 1e-18  # V/nm^2
INNER = (slice(1, -1),) * 3
OMEGA = 6 / 7

# ---------- multigrid ----------


@lru_cache(None)
def faces(n):
    h = box / (n + 1)
    cell = np.where((np.arange(n + 1) + 0.5) * h < oxide,
                    eps_oxide, eps_gan) / h**2
    plane = (cell[:-1] + cell[1:]) / 2
    cx = np.broadcast_to(plane, (n + 1, n, n)).copy()
    cy = np.broadcast_to(plane, (n, n + 1, n)).copy()
    cz = np.broadcast_to(cell, (n, n, n + 1)).copy()
    diagonal = (cx[:-1] + cx[1:] + cy[:, :-1] + cy[:, 1:]
                + cz[:, :, :-1] + cz[:, :, 1:])
    return diagonal, cx, cy, cz


def stencil(level, u):
    d, cx, cy, cz = level
    return (d * u[INNER]
            - cx[:-1] * u[:-2, 1:-1, 1:-1] - cx[1:] * u[2:, 1:-1, 1:-1]
            - cy[:, :-1] * u[1:-1, :-2, 1:-1]
            - cy[:, 1:] * u[1:-1, 2:, 1:-1]
            - cz[:, :, :-1] * u[1:-1, 1:-1, :-2]
            - cz[:, :, 1:] * u[1:-1, 1:-1, 2:])


def restrict(r):
    for _ in range(3):
        r = 0.25 * (r[:-1:2] + r[2::2]) + 0.5 * r[1::2]
        r = np.moveaxis(r, 0, -1)
    return r


def prolong(e):
    for _ in range(3):
        fine = np.empty((2 * e.shape[0] - 3,) + e.shape[1:]).view(type(e))
        fine[0::2] = 0.5 * (e[:-1] + e[1:])
        fine[1::2] = e[1:-1]
        e = np.moveaxis(fine, 0, -1)
    return e


def direct_factor(level):
    d, cx, cy, cz = level
    index = np.arange(d.size).reshape(d.shape)
    rows, cols, values = [index.ravel()], [index.ravel()], [d.ravel()]
    for a, b, c in ((index[1:], index[:-1], cx[1:-1]),
                    (index[:, 1:], index[:, :-1], cy[:, 1:-1]),
                    (index[:, :, 1:], index[:, :, :-1], cz[:, :, 1:-1])):
        rows += [a.ravel(), b.ravel()]
        cols += [b.ravel(), a.ravel()]
        values += [-c.ravel(), -c.ravel()]
    sparse = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(d.size, d.size)).tocsc()
    return splu(sparse, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                options={"SymmetricMode": True})


def hierarchy(n, reaction):
    levels = []
    while True:
        d, cx, cy, cz = faces(n)
        levels.append((d + reaction, cx, cy, cz))
        if n == 12:
            return levels, direct_factor(levels[-1])
        reaction, n = restrict(reaction), n // 2


def vcycle(levels, coarse, depth, f):
    u = np.zeros(tuple(m + 2 for m in f.shape)).view(type(f))
    if depth == len(levels) - 1:
        u[INNER] = coarse.solve(np.asarray(f).ravel()).reshape(f.shape)
        return u
    level = levels[depth]
    for _ in range(2):
        u[INNER] += OMEGA * (f - stencil(level, u)) / level[0]
    r = f - stencil(level, u)
    u[INNER] += prolong(vcycle(levels, coarse, depth + 1, restrict(r)))
    for _ in range(2):
        u[INNER] += OMEGA * (f - stencil(level, u)) / level[0]
    return u


# Smoothing factor from the symbol on high frequencies.
angles = np.linspace(0, np.pi, 17)
tx, ty, tz = np.meshgrid(angles, angles, angles, indexing="ij")
high = np.maximum(np.maximum(tx, ty), tz) >= np.pi / 2 - 1e-12
symbol = (1 - (np.cos(tx) + np.cos(ty) + np.cos(tz)) / 3)[high]


def smoothing(weight):
    return np.max(np.abs(1 - weight * symbol))


assert abs(smoothing(OMEGA) - 5 / 7) < 1e-12
assert all(smoothing(w) >= 5 / 7 - 1e-12 for w in np.linspace(0.3, 1.2, 91))

# Contraction per cycle, up to the million-node grid.
contraction = {}
for n in (25, 51, 103):
    levels, coarse = hierarchy(n, np.zeros((n, n, n)))
    rhs = rng.normal(size=(n, n, n))
    solution, residual = np.zeros((n + 2,) * 3), rhs
    norms = []
    for _ in range(6):
        solution += vcycle(levels, coarse, 0, residual)
        residual = rhs - stencil(levels[0], solution)
        norms.append(np.linalg.norm(residual))
    contraction[n] = norms[-1] / norms[-2]
assert max(contraction.values()) < 0.4
assert max(contraction.values()) - min(contraction.values()) < 0.1

# Stored arrays: four coefficients and three vectors on every level.
n_example = 103
nodes = n_example**3
stored = sum(sum(a.nbytes for a in level) + 8 * (level[0].shape[0] + 2)**3
             + 2 * level[0].nbytes for level in levels)
bytes_per_node = 7 * 8 * 8 / 7
assert abs(stored / nodes / bytes_per_node - 1) < 0.05
newton_bytes = bytes_per_node + 3 * 8


class Counted(np.ndarray):
    """Array that counts the elements produced by every arithmetic call."""
    flops = 0

    def __array_ufunc__(self, ufunc, method, *args, out=None, **kw):
        plain = [np.asarray(a) for a in args]
        if out is not None:
            kw["out"] = tuple(np.asarray(o) for o in out)
        result = getattr(ufunc, method)(*plain, **kw)
        Counted.flops += result.size
        return out[0] if out is not None else result.view(Counted)


n_count = 51
levels, coarse = hierarchy(n_count, np.zeros((n_count,) * 3))
levels = [tuple(a.view(Counted) for a in level) for level in levels]
rhs = rng.normal(size=(n_count,) * 3).view(Counted)
solution = np.zeros((n_count + 2,) * 3).view(Counted)
Counted.flops = 0
solution[INNER] += vcycle(levels, coarse, 0, rhs)[INNER]
residual = rhs - stencil(levels[0], solution)
counted_flops = Counted.flops / n_count**3
level_flops = 4 * 17 + 14 + 3.5 + 1.75 + 1
cycle_flops = level_flops * 8 / 7 + 15
assert abs(counted_flops / cycle_flops - 1) < 0.05

# ---------- nonlinear Poisson equation ----------


def initial_state(n):
    h = box / (n + 1)
    x = h * np.arange(n + 2)
    profile = 0.5 * (1 + np.sign(gate_width / 2 - np.abs(x - box / 2)))
    phi = np.zeros((n + 2,) * 3)
    phi[:, :, 0] = gate_voltage * np.outer(profile, profile)
    semiconductor = 0.5 * (1 + np.sign(x[1:-1] - oxide))
    return phi, semiconductor


def imbalance(n, phi, semiconductor):
    carriers = np.exp(phi[INNER] / thermal)
    return -(stencil(faces(n), phi)
             + semiconductor * charge * (carriers - 1))


UPDATE_TOL = 1e-6  # V


def newton(n, linear_tol):
    phi, semiconductor = initial_state(n)
    cycles, largest_rise = 0, 0.0
    for step in range(1, 61):
        reaction = (semiconductor * charge / thermal
                    * np.exp(phi[INNER] / thermal))
        levels, coarse = hierarchy(n, reaction)
        rhs = imbalance(n, phi, semiconductor)
        delta, residual = np.zeros_like(phi), rhs
        target = linear_tol * np.linalg.norm(rhs)
        for _ in range(40):
            delta += vcycle(levels, coarse, 0, residual)
            residual = rhs - stencil(levels[0], delta)
            cycles += 1
            if np.linalg.norm(residual) <= target:
                break
        else:
            raise AssertionError("linear solve did not converge")
        phi += delta
        if step > 1:
            largest_rise = max(largest_rise, delta.max())
        if np.abs(delta).max() < UPDATE_TOL:
            return phi, step, cycles, largest_rise
    raise AssertionError("Newton did not converge")


phi_tight, steps_tight, cycles_tight, rise = newton(25, 1e-6)
assert rise < 1e-3  # linear-solver error, small beside the 1 V gate bias
phi_25, steps_25, cycles_25, _ = newton(25, 1e-2)
phi_51, steps_51, cycles_51, _ = newton(51, 1e-2)
assert abs(steps_25 - steps_51) <= 3
assert np.abs(phi_tight - phi_25).max() < 5e-5

# One frozen sparse factor, used for every nonlinear correction.
phi_chord, semiconductor = initial_state(25)
d, cx, cy, cz = faces(25)
frozen = direct_factor((d + semiconductor * charge / thermal, cx, cy, cz))
for chord_solves in range(1, 401):
    rhs = imbalance(25, phi_chord, semiconductor)
    delta = frozen.solve(rhs.ravel()).reshape(rhs.shape)
    phi_chord[INNER] += delta
    if np.abs(delta).max() < UPDATE_TOL:
        break
else:
    raise AssertionError("frozen-factor iteration did not converge")
assert np.abs(phi_chord - phi_tight).max() < 5e-5
surface_25 = phi_25[13, 13, 2]
surface_51 = phi_51[26, 26, 4]
assert abs(surface_25 - surface_51) < 0.03

# ---------- million-node totals ----------
round_entries, round_flops, round_peak = cube_cost(100)
entries, factor_flops, peak = cube_cost(n_example)
solve_flops = 4 * entries
newton_direct = steps_tight * (factor_flops + solve_flops)
chord_direct = factor_flops + chord_solves * solve_flops
multigrid_total = cycles_51 * cycle_flops * nodes
flop_rate, byte_rate = 20e9, 10e9
factor_time = factor_flops / flop_rate
solve_time = 2 * 8 * entries / byte_rate
cycle_time = (5 * 8 / 7 + 1) * 7 * 8 * nodes / byte_rate

# ---------- sizes of neglected device effects ----------
mass = 0.2 * const.m_e
energy = const.k * temperature
band_density = 2 * (mass * energy / (2 * np.pi * const.hbar**2))**1.5
filling = doping / band_density


def fermi_half(eta):
    value = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - eta)), 0, 8)[0]
    return 2 / np.sqrt(np.pi) * value


eta_true = brentq(lambda eta: fermi_half(eta) - filling, -8, 8)
degeneracy_shift = (eta_true - np.log(filling)) * thermal * 1e3
donor_depth = 0.02
a = 2 * filling * np.exp(donor_depth / thermal)
ionized = (np.sqrt(1 + 4 * a) - 1) / (2 * a)
donors = doping * box**2 * (box - oxide) * 1e-27
debye = np.sqrt(eps_gan * thermal / charge / 1.0)
quantum = const.hbar**2 / (12 * mass * energy * (debye * 1e-9)**2)
oxide_drop = abs(surface_51 - gate_voltage)
oxide_field = oxide_drop / oxide * 10
gan_field = abs(phi_51[26, 26, 5] - surface_51) / (box / 52) * 10
displacement = eps_oxide * const.epsilon_0 * oxide_field * 1e8 * 100
barrier, oxide_mass = 1.5, 0.2
decay = np.sqrt(2 * oxide_mass * const.m_e * const.e
                * (barrier - oxide_drop / 2)) / const.hbar
transmission = np.exp(-2 * decay * oxide * 1e-9)

print(f"leading constants: entries {entry_const}, peak {peak_const}, "
      f"work {kappa:.4f}")
print(f"100^3 nodes: factor entries {round_entries:.4e}, "
      f"memory {8 * round_entries / 1e9:.2f} GB")
print(f"100^3 nodes: peak memory {8 * round_peak / 1e9:.2f} GB, "
      f"factor work {round_flops:.3e} flop")
print(f"100^3 exact/leading: entries {round_entries / 12.75e8:.3f}, "
      f"work {round_flops / kappa / 1e12:.3f}")
print(f"100^3 nodes: one direct solve {4 * round_entries:.3e} flop")
print(f"100^3 nodes: multigrid memory {bytes_per_node:.0f} MB, "
      f"with Newton vectors {newton_bytes:.0f} MB")
print(f"100^3 nodes: one multigrid cycle {cycle_flops * 1e6:.3e} flop")
print(f"explicit zeros in dense fronts, 31^3 nodes: {100*zero_share:.1f} %")
print(f"flops per node and cycle: formula {cycle_flops:.1f}, "
      f"counted on 51^3 {counted_flops:.1f}")
print(f"smoothing factor: one sweep {5 / 7:.4f}, four {(5 / 7)**4:.4f}")
for n, value in contraction.items():
    print(f"measured contraction per cycle, {n}^3 nodes: {value:.3f}")
print(f"box {box} nm, HfO2 {oxide} nm, gate {gate_width} nm square, "
      f"gate bias {gate_voltage} V")
print(f"relative permittivity: HfO2 {eps_oxide}, GaN {eps_gan}; "
      f"temperature {temperature} K")
print(f"doping {doping * 1e-6:.1e} cm^-3, Debye length {debye:.2f} nm")
print(f"example grid: {nodes} nodes, spacing {box / 104:.2f} nm")
print(f"Newton update tolerance {UPDATE_TOL:.0e} V")
print(f"Newton 25^3, linear tolerance 1e-6: {steps_tight} steps, "
      f"{cycles_tight} cycles")
print(f"largest upward Newton update after first: {rise:.2e} V")
print(f"Newton 25^3, linear tolerance 1e-2: {steps_25} steps, "
      f"{cycles_25} cycles")
print(f"Newton 51^3, linear tolerance 1e-2: {steps_51} steps, "
      f"{cycles_51} cycles")
print(f"frozen-factor solves, 25^3: {chord_solves}")
print(f"interface potential under gate: 25^3 {surface_25:.4f} V, "
      f"51^3 {surface_51:.4f} V")
print(f"103^3 direct: factor {8 * entries / 1e9:.2f} GB, "
      f"peak {8 * peak / 1e9:.2f} GB")
print(f"103^3 direct: factor work {factor_flops:.3e} flop, "
      f"one solve {solve_flops:.3e} flop")
print(f"103^3 multigrid with Newton: {newton_bytes * nodes / 1e6:.1f} MB")
print(f"103^3 total, refactored Newton: {newton_direct:.3e} flop")
print(f"103^3 total, frozen factor: {chord_direct:.3e} flop")
print(f"103^3 total, multigrid Newton: {multigrid_total:.3e} flop")
print(f"work ratios to multigrid: refactored "
      f"{newton_direct / multigrid_total:.0f}, "
      f"frozen {chord_direct / multigrid_total:.0f}")
print(f"chosen rates: {flop_rate / 1e9:.0f} Gflop/s, "
      f"{byte_rate / 1e9:.0f} GB/s")
print(f"time: factor {factor_time:.0f} s, direct solve {solve_time:.2f} s, "
      f"multigrid cycle {cycle_time:.4f} s")
print(f"total time: refactored {steps_tight*(factor_time+solve_time):.0f} s,"
      f" frozen {factor_time + chord_solves * solve_time:.0f} s, "
      f"multigrid {cycles_51 * cycle_time:.1f} s")
print(f"GaN band density {band_density * 1e-6:.2e} cm^-3 (mass 0.2 m_e), "
      f"degeneracy shift {degeneracy_shift:.1f} meV")
print(f"ionized donor fraction for depth {donor_depth * 1e3:.0f} meV: "
      f"{ionized:.2f}")
print(f"mean donors in GaN {donors:.0f}, "
      f"relative fluctuation {100 / np.sqrt(donors):.1f} %")
print(f"quantum curvature correction to density: {100 * quantum:.1f} %")
print(f"field under gate: HfO2 {oxide_field:.2f} MV/cm, "
      f"GaN {gan_field:.2f} MV/cm")
print(f"fraction of rough breakdown field: HfO2 (4 MV/cm) "
      f"{oxide_field / 4:.2f}, GaN (3 MV/cm) {gan_field / 3:.2f}")
print(f"oxide displacement {displacement:.2f} uC/cm2; rough polar-face "
      f"polarization 3 uC/cm2 is {3 / displacement:.1f} times this")
print(f"oxide tunnelling probability (barrier {barrier} eV, "
      f"mass {oxide_mass} m_e): {transmission:.1e}")
print("all assertions hold")
```

Running it gives:

```
leading constants: entries 12.75, peak 14.25, work 6.9697
100^3 nodes: factor entries 1.0289e+09, memory 8.23 GB
100^3 nodes: peak memory 9.41 GB, factor work 6.420e+12 flop
100^3 exact/leading: entries 0.807, work 0.921
100^3 nodes: one direct solve 4.115e+09 flop
100^3 nodes: multigrid memory 64 MB, with Newton vectors 88 MB
100^3 nodes: one multigrid cycle 1.159e+08 flop
explicit zeros in dense fronts, 31^3 nodes: 2.6 %
flops per node and cycle: formula 115.9, counted on 51^3 113.6
smoothing factor: one sweep 0.7143, four 0.2603
measured contraction per cycle, 25^3 nodes: 0.214
measured contraction per cycle, 51^3 nodes: 0.234
measured contraction per cycle, 103^3 nodes: 0.239
box 52.0 nm, HfO2 4.0 nm, gate 28.0 nm square, gate bias -1.0 V
relative permittivity: HfO2 20.0, GaN 9.0; temperature 300.0 K
doping 1.0e+18 cm^-3, Debye length 3.59 nm
example grid: 1092727 nodes, spacing 0.50 nm
Newton update tolerance 1e-06 V
Newton 25^3, linear tolerance 1e-6: 6 steps, 56 cycles
largest upward Newton update after first: 0.00e+00 V
Newton 25^3, linear tolerance 1e-2: 6 steps, 19 cycles
Newton 51^3, linear tolerance 1e-2: 6 steps, 21 cycles
frozen-factor solves, 25^3: 34
interface potential under gate: 25^3 -0.8245 V, 51^3 -0.8261 V
103^3 direct: factor 9.34 GB, peak 10.68 GB
103^3 direct: factor work 7.725e+12 flop, one solve 4.672e+09 flop
103^3 multigrid with Newton: 96.2 MB
103^3 total, refactored Newton: 4.638e+13 flop
103^3 total, frozen factor: 7.884e+12 flop
103^3 total, multigrid Newton: 2.659e+09 flop
work ratios to multigrid: refactored 17445, frozen 2965
chosen rates: 20 Gflop/s, 10 GB/s
time: factor 386 s, direct solve 1.87 s, multigrid cycle 0.0411 s
total time: refactored 2329 s, frozen 450 s, multigrid 0.9 s
GaN band density 2.24e+18 cm^-3 (mass 0.2 m_e), degeneracy shift 4.0 meV
ionized donor fraction for depth 20 meV: 0.51
mean donors in GaN 130, relative fluctuation 8.8 %
quantum curvature correction to density: 9.6 %
field under gate: HfO2 0.43 MV/cm, GaN 0.86 MV/cm
fraction of rough breakdown field: HfO2 (4 MV/cm) 0.11, GaN (3 MV/cm) 0.29
oxide displacement 0.77 uC/cm2; rough polar-face polarization 3 uC/cm2 is 3.9 times this
oxide tunnelling probability (barrier 1.5 eV, mass 0.2 m_e): 3.4e-10
all assertions hold
```
